# Which VWN? Two electron-gas fits and the B3LYP energy of neon

**The argument under review.** The manuscript compares B3LYP total energies of the neon atom from two programs that both state that they use "VWN" correlation. Its reasoning has four steps. VWN parametrizes the correlation energy of the uniform electron gas. That energy is a definite function of density. Therefore VWN is one functional. Therefore, in a given basis, B3LYP has one energy for neon, and any disagreement must come from grids or convergence.

The first two steps are acceptable. The third does not follow: a definite function can be approximated from different input data, and the resulting curves can share a name. The questions are how far apart the curves lie, why, and what this does to neon.

## One formula, two sets of constants

I use Hartree atomic units. The density is $n$, and $r_s$ is the radius of a sphere containing one electron on average:

$$n=\frac{3}{4\pi r_s^3}=\frac{k_F^3}{3\pi^2},\qquad k_F=\left(\frac{9\pi}{4}\right)^{1/3}\frac1{r_s}.$$

For a gas without spin polarization, the VWN form of the correlation energy per electron is, with $x=\sqrt{r_s}$, $X(x)=x^2+bx+c$ and $\kappa=\sqrt{4c-b^2}$,

$$\varepsilon=A\left\{\ln\frac{x^2}{X}+\frac{2b}{\kappa}\theta-\frac{bx_0}{X(x_0)}\left[\ln\frac{(x-x_0)^2}{X}+\frac{2(b+2x_0)}{\kappa}\theta\right]\right\},\quad \theta=\arctan\frac{\kappa}{2x+b}.$$

Both fits have $A=0.0310907$. The other constants differ:

- Monte Carlo fit: $x_0=-0.10498$, $b=3.72744$, $c=12.9352$.
- RPA fit: $x_0=-0.409286$, $b=13.0720$, $c=42.7198$.

The first represents energies from quantum Monte Carlo simulation, the second those of the random-phase approximation (RPA).

The labels need care. At $r_s=2$ and zero polarization, the implementations labelled VWN and VWN_1 to VWN_4 all give $-44.783$ millihartree (mHa), while VWN_RPA gives $-62.464$ mHa. At spin polarization 0.5 the first five also separate, ranging from $-40.197$ to $-41.018$ mHa. Similar names can mislead: in the same software the input names VWN5 and VWN3 give $-44.783$ and $-62.464$ mHa, so VWN3 is the RPA fit while VWN_3 is not. There are thus two unpolarized curves, and more than two functionals once spin enters. Neon is a closed shell, so the two curves suffice here.

## What the RPA curve represents

Let $\chi_\lambda(q,i\omega)$ be the density response at imaginary frequency when the Coulomb interaction $v_q=4\pi/q^2$ is multiplied by $\lambda$. Linear-response theory relates it to the density fluctuations, and hence to the interaction energy. Integrating over $\lambda$ at fixed density, and subtracting the noninteracting part, gives the correlation energy per volume:

$$\frac{E_c}{V}=\frac12\int\!\frac{d^3q}{(2\pi)^3}\int_0^1\!d\lambda\int_0^\infty\!\frac{d\omega}{\pi}\,\bigl[-v_q(\chi_\lambda-\chi_0)\bigr].$$

The RPA lets electrons respond as independent particles to the applied potential plus the induced Hartree potential: $\chi_\lambda=\chi_0+\lambda\chi_0v_q\chi_\lambda$, so $\chi_\lambda=\chi_0/(1-\lambda v_q\chi_0)$. With $y=-v_q\chi_0\ge0$, the bracket is $y/(1+\lambda y)-y$, whose $\lambda$ integral is $\ln(1+y)-y$.

For $\chi_0$, an electron of momentum $\mathbf k$ needs the energy $\Delta=\mathbf k\cdot\mathbf q+q^2/2$ to reach $\mathbf k+\mathbf q$. Summing over both spins,

$$-\chi_0=2\int_{k<k_F}\!\frac{d^3k}{(2\pi)^3}\left[\frac1{\Delta+i\omega}+\frac1{\Delta-i\omega}\right]=4\int_{k<k_F}\!\frac{d^3k}{(2\pi)^3}\frac{\Delta}{\Delta^2+\omega^2}.$$

Transitions into occupied states need no separate exclusion: the one from $\mathbf k$ is cancelled by the one from $-\mathbf k-\mathbf q$, which has the opposite $\Delta$.

Now set $q=k_FQ$ and $\omega=k_F^2Qu$, and let $k_Fz$ be the component of $\mathbf k$ along $\mathbf q$. The slice of the Fermi sphere at $z$ has area $\pi k_F^2(1-z^2)$, so

$$-\chi_0=\frac{k_F}{\pi^2}L,\qquad L(Q,u)=\frac12\int_{-1}^{1}\!dz\,(1-z^2)\frac{Qz+Q^2/2}{(Qz+Q^2/2)^2+Q^2u^2}.$$

Hence $y=4L/(\pi k_FQ^2)$. The prefactor in $E_c/V$ is $\frac{1}{2\pi}\cdot\frac{4\pi}{8\pi^3}=\frac1{4\pi^3}$, and $q^2dq\,d\omega=k_F^5Q^3dQ\,du$. Division by $n=k_F^3/3\pi^2$ leaves

$$\varepsilon_{\rm RPA}=\frac{3k_F^2}{4\pi}\int_0^\infty\!Q^3dQ\int_0^\infty\!du\,[\ln(1+y)-y].$$

This integral contains no fitted constant. The table compares it with the two fits, in mHa per electron. The gap is $D=\varepsilon_{\rm MC}-\varepsilon_{\rm RPA}$, taken between the fits.

| $r_s$ | RPA integral | RPA fit | MC fit | $D$ |
|---:|---:|---:|---:|---:|
| 0.1 | −144.04 | −143.93 | −121.35 | 22.58 |
| 0.5 | −97.34 | −97.64 | −77.06 | 20.58 |
| 1 | −78.80 | −79.31 | −60.02 | 19.29 |
| 2 | −61.80 | −62.46 | −44.78 | 17.68 |
| 5 | −42.47 | −43.10 | −28.13 | 14.96 |
| 10 | −30.66 | −31.03 | −18.55 | 12.49 |

The RPA fit follows the integral to within 0.7 mHa at these densities. At the same densities, two other parametrizations of Monte Carlo energies, PZ and PW92, differ from the VWN Monte Carlo fit and from each other by at most about 1.0 mHa. This largest spread occurs at $r_s=0.5$, below the simulated range, which begins at $r_s=1$. Fitting uncertainty therefore does not account for $D$.

## Why the curves separate

At high density the cause can be identified. The RPA omits the exchange partners of the processes it sums. In second order, two electrons of equal spin leave momenta $\mathbf k$ and $-\mathbf p$ for $\mathbf k+\mathbf q$ and $-\mathbf p-\mathbf q$. Swapping the final electrons changes the momentum transfer from $\mathbf q$ to $\mathbf s=\mathbf q+\mathbf k+\mathbf p$, up to sign. The excitation energy is

$$\tfrac12\bigl[(\mathbf k+\mathbf q)^2-k^2+(\mathbf p+\mathbf q)^2-p^2\bigr]=q^2+\mathbf q\cdot(\mathbf k+\mathbf p)=\mathbf q\cdot\mathbf s>0.$$

Antisymmetry makes the second-order energy a sum of $-|V_d-V_x|^2/(\mathbf q\cdot\mathbf s)$ over distinct pairs, where $V_d=4\pi/(Vq^2)$ and $V_x=4\pi/(Vs^2)$. The cross term is $+2V_dV_x/(\mathbf q\cdot\mathbf s)$. Unrestricted sums count each pair of initial states twice and each pair of final states twice, which requires a factor $\frac14$; the two spin directions supply a factor 2. The total factor is $2\cdot\frac14\cdot2=1$.

Replacing the three momentum sums by $V^3/(2\pi)^9$ times integrals, and measuring momenta in units of $k_F$, gives $k_F^9$ from the volume elements and $k_F^{-6}$ from the denominators. Dividing by $n$ removes the remaining $k_F^3$:

$$\varepsilon_{2x}=3\pi^2\,\frac{16\pi^2}{(2\pi)^9}\,I=\frac{3}{32\pi^5}\,I,\qquad I=\int\frac{d^3q\,d^3k\,d^3p}{q^2s^2\,(\mathbf q\cdot\mathbf s)},$$

with $k,p<1$ and $|\mathbf k+\mathbf q|,|\mathbf p+\mathbf q|>1$. The result is positive and independent of density. In the high-density expansion the other omitted terms vanish as $r_s\to0$, so leaving out $\varepsilon_{2x}$ makes the RPA energy too low by this constant.

Random sampling of the integral gives 24.24 mHa. The nominal standard error, 0.04 mHa, is only a rough guide: the integrand grows without bound wherever the excitation energy $\mathbf q\cdot\mathbf s$ approaches zero, so rare large samples affect the estimated variance. The known closed form, $\frac{\ln2}{6}-\frac{3\zeta(3)}{4\pi^2}$, gives 24.18 mHa. In the fits, $\varepsilon\to A\ln r_s+\text{constant}$ as $r_s\to0$. The common $A$ cancels the logarithm in $D$, and the remaining constant is 24.16 mHa. This agreement shows that the difference between the fits respects the high-density condition; it is not evidence from simulation at those densities. Taken separately, each constant is about 0.3 mHa too high: the RPA integral tends to $A\ln r_s-71.10$ mHa, against $-70.80$ mHa in the RPA fit, and the Monte Carlo fit has $-46.65$ mHa against $-71.10+24.18=-46.92$ mHa. This common offset cancels in $D$.

At low density the fitted form behaves differently. For large $x$, $\ln(x^2/X)\approx-b/x$ cancels $(2b/\kappa)\theta\approx b/x$. Inside the square bracket, $-(b+2x_0)/x$ cancels $+(b+2x_0)/x$. Both curves therefore fall off at least as fast as $1/r_s$, and $D$ tends to zero. Its relative size nevertheless grows over the tabulated range: $D/|\varepsilon_{\rm MC}|$ is 19 % at $r_s=0.1$ and 67 % at $r_s=10$. Second-order exchange alone no longer describes the gap there.

## Consequence for neon

With $E_x^{\rm B88}$ denoting the full Becke exchange, local part included, B3LYP combines its ingredients as

$$E_{xc}=0.2E_x^{\rm HF}+0.08E_x^{\rm LDA}+0.72E_x^{\rm B88}+0.81E_c^{\rm LYP}+0.19E_c^{\rm VWN}.$$

Let $E_M$ and $E_R$ be the energy expressions with the Monte Carlo and RPA fits. For any set of occupied orbitals $\Phi$ with density $n$,

$$E_R[\Phi]=E_M[\Phi]+\delta[n],\qquad \delta[n]=-0.19\int n(\mathbf r)\,D(r_s(\mathbf r))\,d^3r.$$

Let $\Phi_M$ and $\Phi_R$ minimize the respective expressions in the same basis. Since $\Phi_M$ is only a trial state for $E_R$,

$$E_R[\Phi_R]\le E_R[\Phi_M]=E_M[\Phi_M]+\delta[n_M].$$

Since $\Phi_R$ is only a trial state for $E_M$,

$$E_M[\Phi_M]\le E_M[\Phi_R]=E_R[\Phi_R]-\delta[n_R].$$

Together these give

$$\delta[n_R]\le E_R[\Phi_R]-E_M[\Phi_M]\le\delta[n_M].$$

The bounds assume that both self-consistent solutions are the minima. For the nonrelativistic, all-electron atom in the cc-pVQZ basis, the energies are

$$E_M=-128.937379,\qquad E_R=-128.975665\ \text{hartree},$$

$$E_R-E_M=-0.038286\ \text{hartree}=-1.04\ \text{eV}.$$

The bounds are $-0.03828586$ and $-0.03828556$ hartree. They are only $3\times10^{-7}$ hartree apart, so readjustment of the orbitals contributes no more than this. Almost all of the difference comes from evaluating another energy formula on the same orbitals.

The size can be understood from the gas table. In neon, 10 % of the electrons lie at $r_s<0.17$, half at $r_s<0.58$, and 90 % at $r_s<1.51$. Between the outer two values $r_s$ changes almost ninefold, but $D$ falls only from 22.0 to 18.4 mHa. Its density-weighted mean is 20.15 mHa, and

$$-0.19\times10\times20.15\ \text{mHa}=-38.3\ \text{mHa}.$$

Using $D=20.33$ mHa at the median $r_s$ instead gives $-38.6$ mHa, which is 1 % larger in magnitude than the self-consistent difference.

More than half of the electrons lie below $r_s=1$, where the Monte Carlo fits interpolate without data. If the largest spread among those fits at the densities of the table, 1.0 mHa, applied throughout the atom, it would change the energy by $0.19\times10\times1.0\approx1.9$ mHa, or about 5 % of the difference found here.

## Assessment of the manuscript's conclusion

A disagreement near 38 mHa, with the RPA version lower, is what two different definitions of B3LYP produce. A larger basis does not remove it. From cc-pVTZ to cc-pVQZ each total energy falls by about 13.8 mHa, while the difference between versions changes by less than 0.02 mHa. The cc-pVQZ totals are themselves not at the basis limit: they fall by a further 4.6 mHa in cc-pV5Z and by 5.3 mHa in a large even-tempered basis, while the difference moves only from $-38.286$ to $-38.273$ and $-38.269$ mHa.

The manuscript should state which fit each program uses. One evaluation for the unpolarized gas at $r_s=2$ decides the matter: about $-44.8$ mHa identifies the Monte Carlo fit and about $-62.5$ mHa the RPA fit. In the software used for these numbers (PySCF with libxc), the bare name B3LYP selects the RPA version.

Energies from the two versions must not be subtracted from each other, because the full shift then enters the result. If one version is used throughout and the number of electrons is conserved, much of the shift should cancel, since $D$ varies slowly. That expectation is an estimate for closed shells; open shells also involve the spin dependence in which the VWN variants differ.

None of this ranks the two versions for atoms. The Monte Carlo fit describes the uniform gas better, but B3LYP also contains LYP correlation and empirical mixing coefficients, so a better ingredient need not give a better total. The 1.04 eV measures a difference between definitions, not an error relative to experiment.

## Numbers as computed

```
Fit parameters: A = 0.0310907 hartree
MC fit  x0, b, c = -0.10498, 3.72744, 12.9352
RPA fit x0, b, c = -0.409286, 13.0720, 42.7198
Library labels at rs = 2 bohr: eps in hartree, polarization 0 and 0.5
  VWN      -0.044783  -0.040886
  VWN_1    -0.044783  -0.040197
  VWN_2    -0.044783  -0.040822
  VWN_3    -0.044783  -0.040852
  VWN_4    -0.044783  -0.041018
  VWN_RPA  -0.062464  -0.058087
Gas table: rs in bohr, energies in millihartree per electron
   rs   RPA integral  RPA fit   MC fit     gap   MC-fit spread
   0.1    -144.042   -143.927  -121.349   22.578     0.470
   0.5     -97.342    -97.638   -77.063   20.575     1.013
   1.0     -78.800    -79.312   -60.019   19.293     0.387
   2.0     -61.801    -62.464   -44.783   17.681     0.332
   5.0     -42.470    -43.097   -28.134   14.963     0.205
  10.0     -30.658    -31.033   -18.545   12.488     0.028
MC fits VWN, PZ, PW92 at rs = 0.5 bohr: -77.063, -76.050, -76.619 millihartree
Second-order exchange, sampled: 24.237 +- 0.043 millihartree
Second-order exchange, closed form: 24.179 millihartree
Gap of the fits for rs -> 0: 24.156 millihartree
Neon, cc-pvtz: E(MC version)  = -128.923554 hartree
Neon, cc-pvtz: E(RPA version) = -128.961856 hartree
  difference RPA - MC = -0.038302 hartree = -1.0423 eV
  lower and upper bound = -0.03830241, -0.03830217 hartree
  difference, more digits = -0.03830229 hartree
Neon, cc-pvqz: E(MC version)  = -128.937379 hartree
Neon, cc-pvqz: E(RPA version) = -128.975665 hartree
  difference RPA - MC = -0.038286 hartree = -1.0418 eV
  lower and upper bound = -0.03828586, -0.03828556 hartree
  difference, more digits = -0.03828571 hartree
Neon electrons on the grid: 10.000000
rs below which 10, 50, 90 % of the electrons lie: 0.173, 0.571, 1.538 bohr
Gap at these rs: 22.030, 20.352, 18.335 millihartree
Density-weighted mean gap: 20.150 millihartree
Estimate from the median rs: -0.03867 hartree
Bare name B3LYP in this software: -128.975665 hartree, the RPA version
```
